# A Binary Sum Tree for Kinetic Monte Carlo of Growth on a Stepped Surface: test program

```python
"""
Result under test: a binary sum tree selects event i with probability
rate_i / total_rate, and selection and one rate update need a number of
memory accesses proportional to log2(number of leaves).
Symbols: node[1] is the total rate; node[k] = node[2k] + node[2k+1];
leaf i is node[size+i]. In the growth model an atom with n lateral
neighbours hops at attempt*exp(-(E_surface+n*E_bond)/(kB*T)).
Rates are in 1/s, energies in eV, lengths in nm, temperatures in K.
"""
import math
import random
import numpy as np
from scipy import constants, stats


class SumTree:
    def __init__(self, rates, storage=list):
        self.size = 1
        while self.size < len(rates):
            self.size *= 2
        self.depth = self.size.bit_length() - 1
        padding = [0.0] * (self.size - len(rates))
        self.node = storage([0.0] * self.size + list(rates) + padding)
        for k in range(self.size - 1, 0, -1):
            self.node[k] = self.node[2 * k] + self.node[2 * k + 1]

    def select(self, u):
        node, size, k = self.node, self.size, 1
        while k < size:
            k *= 2
            left = node[k]
            # A zero-sum right branch is never entered, even after rounding.
            if u >= left and node[k + 1] > 0.0:
                u -= left
                k += 1
        return k - size

    def update(self, leaf, rate):
        node, k = self.node, leaf + self.size
        node[k] = rate
        k //= 2
        while k:
            node[k] = node[2 * k] + node[2 * k + 1]
            k //= 2


class CountingList(list):
    """A list that counts every element read and write."""
    touches = 0

    def __getitem__(self, key):
        CountingList.touches += 1
        return list.__getitem__(self, key)

    def __setitem__(self, key, value):
        CountingList.touches += 1
        list.__setitem__(self, key, value)


def check_intervals(tree, integer_rates):
    """Enumerate all unit intervals of u and count the selected leaves."""
    counts = [0] * tree.size
    for k in range(sum(integer_rates)):
        counts[tree.select(k + 0.5)] += 1
    assert counts[:len(integer_rates)] == list(integer_rates)
    assert sum(counts[len(integer_rates):]) == 0


rng = random.Random(20417)
nprng = np.random.default_rng(8125)

# ---- Small example, exact intervals and zero-rate guard ----
small = [3, 1, 4, 0, 5, 2]
tree = SumTree(small)
print("small rates (1/s):", small)
print("small tree sums, nodes 1-7 (1/s):", tree.node[1:8])
check_intervals(tree, small)
u_example = 13.5
chosen = tree.select(u_example)
path = [(chosen + tree.size) >> s for s in range(tree.depth, -1, -1)]
print(f"u = {u_example} 1/s selects event {chosen}, node path {path}")
assert tree.select(float(tree.node[1])) == 5

draws = 200000
counts = np.zeros(len(small), dtype=int)
for _ in range(draws):
    counts[tree.select(tree.node[1] * rng.random())] += 1
positive = np.array(small) > 0
small_array = np.array(small, dtype=float)
probability = small_array / small_array.sum()
p_tree = stats.chisquare(counts[positive], draws * probability[positive]).pvalue
assert counts[3] == 0 and p_tree > 1e-3
print("draws:", draws, " counts:", counts.tolist())
print("sampled frequencies:", np.round(counts / draws, 4).tolist())
print("rate/total:", np.round(probability, 4).tolist())
print(f"chi-square p-value, tree: {p_tree:.3f}")

# Direct race of independent exponential clocks.
active_rates = small_array[positive]
clocks = nprng.exponential(size=(draws, len(active_rates))) / active_rates
winner = clocks.argmin(axis=1)
first_time = clocks.min(axis=1)
wins = np.bincount(winner, minlength=len(active_rates))
p_race = stats.chisquare(wins, draws * probability[positive]).pvalue
assert p_race > 1e-3
total_small = small_array.sum()
assert stats.kstest(first_time * total_small, "expon").pvalue > 1e-3
for event in range(len(active_rates)):
    times = first_time[winner == event] * total_small
    assert abs(times.mean() - 1) < 4.5 / math.sqrt(len(times))
print(f"clock race: p-value {p_race:.3f}, mean wait {first_time.mean():.5f} s")
print(f"1/total rate: {1 / total_small:.5f} s")

small[2] = 1
tree.update(2, 1)
check_intervals(tree, small)
print("event 2 set to 1 1/s; nodes 1-7:", tree.node[1:8])

integer_rates = [rng.randrange(10) for _ in range(37)]
tree = SumTree(integer_rates)
for _ in range(300):
    leaf, rate = rng.randrange(37), rng.randrange(10)
    integer_rates[leaf] = rate
    tree.update(leaf, rate)
check_intervals(tree, integer_rates)

# ---- Measured memory accesses; linear scan for comparison ----
print("accesses: leaves, select mean, select max, update, scan mean")
for number in (64, 1024, 16384):
    rates = [rng.random() for _ in range(number)]
    tree = SumTree(rates, CountingList)
    scan_rates = CountingList(rates)
    total = list.__getitem__(tree.node, 1)
    select_cost, update_cost, scan_cost = [], [], []
    for _ in range(200):
        u = total * rng.random()
        CountingList.touches = 0
        selected = tree.select(u)
        select_cost.append(CountingList.touches)
        CountingList.touches = 0
        cumulative, index = scan_rates[0], 0
        while u >= cumulative:
            index += 1
            cumulative += scan_rates[index]
        scan_cost.append(CountingList.touches)
        assert index == selected
        leaf = rng.randrange(number)
        CountingList.touches = 0
        tree.update(leaf, rates[leaf])
        update_cost.append(CountingList.touches)
    levels = math.log2(number)
    assert max(select_cost) <= 2 * levels
    assert max(update_cost) <= 3 * levels + 1
    assert np.mean(scan_cost) > number / 3
    print(f"  {number:5d} {np.mean(select_cost):6.1f} {max(select_cost):4d}"
          f" {max(update_cost):4d} {np.mean(scan_cost):8.1f}")

# ---- Rounding: recomputed sums against a total corrected by differences ----
rates = [rng.random() for _ in range(1000)]
tree = SumTree(rates)
running_total = math.fsum(rates)
changes = [(rng.randrange(1000), 10 ** rng.uniform(-4, 12))
           for _ in range(5000)]
changes += [(leaf, rng.random()) for leaf in range(1000)]
for leaf, rate in changes:
    running_total += rate - rates[leaf]
    rates[leaf] = rate
    tree.update(leaf, rate)
reference = math.fsum(rates)
tree_error = abs(tree.node[1] / reference - 1)
running_error = abs(running_total / reference - 1)
# Two more roundings enter through the reference sum and the quotient.
assert tree_error <= (tree.depth + 3) * 2.0 ** -53
assert running_error > 1e-8
print(f"relative error of total, within rounding of the quotient: tree {tree_error:.1e}, "
      f"differences {running_error:.1e}")


# ---- Solid-on-solid growth ----
def neighbour_table(nx, ny, steps):
    """Neighbours and height offsets; x runs down the staircase."""
    table = []
    for x in range(nx):
        for y in range(ny):
            table.append((
                ((x + 1) % nx * ny + y, -steps if x == nx - 1 else 0),
                ((x - 1) % nx * ny + y, steps if x == 0 else 0),
                (x * ny + (y + 1) % ny, 0),
                (x * ny + (y - 1) % ny, 0)))
    return table


def lateral_bonds(height, neighbours, site):
    h = height[site]
    return sum([height[j] + offset >= h for j, offset in neighbours[site]])


def simulate(height, neighbours, hop_rate, flux, events, generator,
             omit_neighbours=False):
    """Classes: 0 bonds, 1 bond, at least 2 bonds, deposition."""
    sites = len(height)
    around = [(i,) + tuple(j for j, _ in neighbours[i]) for i in range(sites)]
    bonds = [lateral_bonds(height, neighbours, i) for i in range(sites)]
    population = [bonds.count(n) for n in range(5)]
    tree = SumTree([hop_rate[n] for n in bonds] + [flux * sites])
    observed, expected, variance = [0] * 4, [0.0] * 4, [0.0] * 4
    elapsed = free_time = single_bond_time = 0.0
    updates = max_updates = 0
    for _ in range(events):
        weights = (population[0] * hop_rate[0], population[1] * hop_rate[1],
                   population[2] * hop_rate[2] + population[3] * hop_rate[3]
                   + population[4] * hop_rate[4], flux * sites)
        lattice_total = sum(weights)
        for c in range(4):
            p = weights[c] / lattice_total
            expected[c] += p
            variance[c] += p * (1 - p)
        total = tree.node[1]
        wait = -math.log(1.0 - generator.random()) / total
        elapsed += wait
        free_time += population[0] * wait
        single_bond_time += population[1] * wait
        site = tree.select(total * generator.random())
        if site == sites:
            target = int(sites * generator.random())
            observed[3] += 1
            moved = (target,)
            affected = around[target]
        else:
            observed[min(bonds[site], 2)] += 1
            target = neighbours[site][int(4 * generator.random())][0]
            height[site] -= 1
            moved = (site, target)
            affected = set(around[site] + around[target])
        height[target] += 1
        changed = 0
        for j in affected:
            new = lateral_bonds(height, neighbours, j)
            old = bonds[j]
            if new != old:
                population[old] -= 1
                population[new] += 1
                bonds[j] = new
                if not omit_neighbours or j in moved:
                    tree.update(j, hop_rate[new])
                    changed += 1
        updates += changed
        max_updates = max(max_updates, changed)
    z = [(observed[c] - expected[c]) / math.sqrt(variance[c])
         if variance[c] > 0 else 0.0 for c in range(4)]
    return dict(tree=tree, observed=observed, expected=expected, z=z,
                time=elapsed, free_time=free_time,
                single_bond_time=single_bond_time,
                updates=updates / events, max_updates=max_updates)


temperature, attempt = 750.0, 1e13
surface_energy, bond_energy, flux = 1.4, 0.25, 1.0
thermal = constants.k * temperature / constants.e
hop_rate = [attempt * math.exp(-(surface_energy + n * bond_energy) / thermal)
            for n in range(5)]
nx = ny = 60
steps = 4
sites = nx * ny
lattice_constant = 0.587
spacing = lattice_constant / math.sqrt(2)
layer = lattice_constant / 2
terrace = nx // steps * spacing
print(f"T = {temperature:.0f} K, kT = {thermal:.5f} eV, "
      f"attempt = {attempt:.0e} 1/s")
print(f"surface barrier {surface_energy} eV, bond {bond_energy} eV, "
      f"flux {flux} ML/s")
print("hop rates n=0..4 (1/s):", " ".join(f"{w:.3g}" for w in hop_rate))
print(f"lattice {nx} x {ny} sites, {steps} steps, "
      f"InP constant {lattice_constant} nm (rough)")
print(f"site spacing {spacing:.3f} nm, layer {layer:.4f} nm, "
      f"terrace {terrace:.2f} nm")
print(f"miscut {math.degrees(math.atan(layer / terrace)):.2f} deg, "
      f"growth rate {flux * layer:.3f} nm/s")

start = [-(x // (nx // steps)) for x in range(nx) for _ in range(ny)]
neighbours = neighbour_table(nx, ny, steps)
height = start[:]
events = 120000
run = simulate(height, neighbours, hop_rate, flux, events, rng)
deposits = run["observed"][3]
assert sum(height) - sum(start) == deposits

# Rebuild every rate from the final heights with whole-array shifts.
surface = np.array(height).reshape(nx, ny)
down = np.roll(surface, -1, axis=0)
down[-1] -= steps
up = np.roll(surface, 1, axis=0)
up[0] += steps
bond_map = sum((other >= surface).astype(int) for other in
               (down, up, np.roll(surface, 1, 1), np.roll(surface, -1, 1)))
rebuilt = np.array(hop_rate)[bond_map].ravel()
growth_tree = run["tree"]
stored = np.array(growth_tree.node[growth_tree.size:growth_tree.size + sites])
assert np.array_equal(stored, rebuilt)
final_total = math.fsum(rebuilt.tolist() + [flux * sites])
assert abs(growth_tree.node[1] / final_total - 1) < 1e-14
assert run["max_updates"] <= 8

print(f"growth events {events}, time {run['time']:.4f} s, "
      f"deposited {deposits / sites:.4f} ML")
print("class: observed, expected, z score")
for c, label in enumerate(("0 bonds", "1 bond", "2+ bonds", "deposition")):
    print(f"  {label}: {run['observed'][c]}, {run['expected'][c]:.1f}, "
          f"{run['z'][c]:.2f}")
assert max(abs(z) for z in run["z"]) < 4.5

deposit_mean = flux * sites * run["time"]
deposit_z = (deposits - deposit_mean) / math.sqrt(deposit_mean)
free_mean = hop_rate[0] * run["free_time"]
free_z = (run["observed"][0] - free_mean) / math.sqrt(free_mean)
assert abs(deposit_z) < 4.5 and abs(free_z) < 4.5
print(f"clock: expected deposits {deposit_mean:.1f}, z {deposit_z:.2f}")
print(f"clock: expected 0-bond hops {free_mean:.1f}, z {free_z:.2f}")
print(f"tree depth {growth_tree.depth}, rate updates per event: mean "
      f"{run['updates']:.2f}, max {run['max_updates']}")
print(f"hops per deposited atom: {(events - deposits) / deposits:.1f}")

faulty_events = 20000
faulty = simulate(start[:], neighbours, hop_rate, flux, faulty_events, rng,
                  omit_neighbours=True)
faulty_z = max(abs(z) for z in faulty["z"])
assert faulty_z > 8
print(f"neighbour updates omitted, {faulty_events} events: "
      f"largest |z| {faulty_z:.1f}")

# ---- Two adatoms on a frozen substrate against the Boltzmann distribution ----
pair_neighbours = neighbour_table(4, 4, 0)
bound_weight = all_weight = 0.0
for a in range(16):
    for b in range(a, 16):
        trial = [0] * 16
        trial[a] += 1
        trial[b] += 1
        broken = sum(abs(trial[i] - trial[j]) for i in range(16)
                     for j, _ in pair_neighbours[i]) / 2
        weight = math.exp(-bond_energy * broken / (2 * thermal))
        all_weight += weight
        if b in [j for j, _ in pair_neighbours[a]]:
            bound_weight += weight
pair_prediction = bound_weight / all_weight

pair_height = [0] * 16
pair_height[0] = pair_height[1] = 1
frozen_rates = hop_rate[:2] + [0.0] * 3
bound_times, total_times = [], []
for _ in range(20):
    batch = simulate(pair_height, pair_neighbours, frozen_rates, 0.0, 5000, rng)
    bound_times.append(batch["single_bond_time"] / 2)
    total_times.append(batch["time"])
bound_times, total_times = np.array(bound_times), np.array(total_times)
pair_sampled = bound_times.sum() / total_times.sum()
residual = bound_times - pair_sampled * total_times
pair_error = math.sqrt(20 / 19 * np.sum(residual ** 2)) / total_times.sum()
assert pair_error < 0.005
assert abs(pair_sampled - pair_prediction) < 4.5 * pair_error
print(f"bound-pair time fraction: sampled {pair_sampled:.4f} "
      f"+/- {pair_error:.4f}")
print(f"bound-pair fraction, Boltzmann sum: {pair_prediction:.4f}")

# ---- Size of neglected effects, with rough assumed barriers ----
extra_barrier, desorption_barrier = 0.1, 2.4
slowdown = math.exp(extra_barrier / thermal)
coverage = run["free_time"] / (run["time"] * sites)
desorption_rate = attempt * math.exp(-desorption_barrier / thermal)
lost_fraction = coverage * desorption_rate / flux
warmer = constants.k * (temperature + 10) / constants.e
warm_factor = math.exp(surface_energy / thermal - surface_energy / warmer)
smallest_probability = hop_rate[4] / final_total
assert smallest_probability > 1000 * 2.0 ** -53
print(f"extra {extra_barrier} eV step or directional barrier: "
      f"slower by factor {slowdown:.2f}")
print(f"mean 0-bond adatom coverage: {coverage:.5f} ML")
print(f"desorption barrier {desorption_barrier} eV: rate "
      f"{desorption_rate:.2e} 1/s, flux fraction lost {lost_fraction:.1e}")
print(f"10 K warmer: 0-bond hop rate times {warm_factor:.3f}")
print(f"smallest leaf probability {smallest_probability:.1e}, "
      f"random resolution {2.0 ** -53:.1e}")
print("verified")
```

Output:

```
small rates (1/s): [3, 1, 4, 0, 5, 2]
small tree sums, nodes 1-7 (1/s): [15.0, 8, 7.0, 4, 4, 7, 0.0]
u = 13.5 1/s selects event 5, node path [1, 3, 6, 13]
draws: 200000  counts: [39906, 13379, 53742, 0, 66358, 26615]
sampled frequencies: [0.1995, 0.0669, 0.2687, 0.0, 0.3318, 0.1331]
rate/total: [0.2, 0.0667, 0.2667, 0.0, 0.3333, 0.1333]
chi-square p-value, tree: 0.283
clock race: p-value 0.530, mean wait 0.06684 s
1/total rate: 0.06667 s
event 2 set to 1 1/s; nodes 1-7: [12.0, 5, 7.0, 4, 1, 7, 0.0]
accesses: leaves, select mean, select max, update, scan mean
     64    9.1   12   19     34.3
   1024   14.8   19   31    476.3
  16384   21.0   26   43   8079.4
relative error of total, within rounding of the quotient: tree 2.2e-16, differences 1.6e-04
T = 750 K, kT = 0.06463 eV, attempt = 1e+13 1/s
surface barrier 1.4 eV, bond 0.25 eV, flux 1.0 ML/s
hop rates n=0..4 (1/s): 3.91e+03 81.8 1.71 0.0357 0.000746
lattice 60 x 60 sites, 4 steps, InP constant 0.587 nm (rough)
site spacing 0.415 nm, layer 0.2935 nm, terrace 6.23 nm
miscut 2.70 deg, growth rate 0.293 nm/s
growth events 120000, time 2.0848 s, deposited 2.0936 ML
class: observed, expected, z score
  0 bonds: 98341, 98314.1, 0.20
  1 bond: 13093, 13081.4, 0.11
  2+ bonds: 1029, 1021.2, 0.25
  deposition: 7537, 7583.4, -0.55
clock: expected deposits 7505.4, z 0.37
clock: expected 0-bond hops 97343.5, z 3.20
tree depth 12, rate updates per event: mean 2.22, max 7
hops per deposited atom: 14.9
neighbour updates omitted, 20000 events: largest |z| 60.3
bound-pair time fraction: sampled 0.9369 +/- 0.0008
bound-pair fraction, Boltzmann sum: 0.9364
extra 0.1 eV step or directional barrier: slower by factor 4.70
mean 0-bond adatom coverage: 0.00332 ML
desorption barrier 2.4 eV: rate 7.46e-04 1/s, flux fraction lost 2.5e-06
10 K warmer: 0-bond hop rate times 1.330
smallest leaf probability 9.7e-09, random resolution 1.1e-16
verified
```
